# Implicit integration of monomer and island-density rate equations in epitaxial growth: a numerical check

```python
"""Irreversible island nucleation with point islands, integrated implicitly.

Result under test: with coverage theta (monolayers) as clock and R = D/F,
    n' = 1 - 2 R S1 n^2 - R SX n N,    N' = R S1 n^2,    n(0) = N(0) = 0,
the island density N grows as R S1 theta^3 / 3 at early times and as
(3 S1 theta / (SX^2 R))^(1/3) at late times, while the deposited mass
n + sum_s s n_s equals theta.
n: adatoms per site; N: islands per site; n_s: islands of s atoms per site;
S1, SX: constant capture numbers of adatoms and of islands.
The integrator is a two-stage, second-order, L-stable implicit method.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.signal import lfilter

S1, SX = 3.0, 7.0
R_MAIN = 1.0e8
THETA_FIRST = 1.0e-8
DECADES = 7
GAMMA = 1.0 - 1.0 / np.sqrt(2.0)


def solve_stage(a, b, base_sizes, g, R, loss):
    """Solve Y = base + g f(Y); Newton descends from the right of the root."""
    assert a + g > 0 and b >= 0
    n = a + g
    for _ in range(200):
        p = n + g * (loss * R * S1 * n**2
                     + R * SX * n * (b + g * R * S1 * n**2)) - (a + g)
        dp = 1 + g * (2 * loss * R * S1 * n + R * SX * b
                      + 3 * g * R**2 * SX * S1 * n**2)
        change = p / dp
        n -= change
        if abs(change) <= 1e-14 * n:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    islands = b + g * R * S1 * n**2
    kappa = g * R * SX * n
    source = base_sizes.copy()
    source[0] += g * R * S1 * n**2
    sizes = lfilter([1 / (1 + kappa)], [1.0, -kappa / (1 + kappa)], source)
    return n, islands, sizes


def implicit_step(n, islands, sizes, h, R, loss=2.0):
    g = GAMMA * h
    n_a, islands_a, sizes_a = solve_stage(n, islands, sizes, g, R, loss)
    weight = (1 - GAMMA) / GAMMA
    return solve_stage(n + weight * (n_a - n),
                       islands + weight * (islands_a - islands),
                       sizes + weight * (sizes_a - sizes), g, R, loss)


def integrate(R, per_decade, max_size=4000, loss=2.0):
    """March on a geometric coverage grid; return histories and final sizes."""
    theta = np.concatenate(([0.0], THETA_FIRST * 10 ** (
        np.arange(DECADES * per_decade + 1) / per_decade)))
    s = np.arange(2, max_size + 1)
    n, islands, sizes = 0.0, 0.0, np.zeros(len(s))
    history = [(0.0, 0.0, 0.0)]
    for h in np.diff(theta):
        n, islands, sizes = implicit_step(n, islands, sizes, h, R, loss)
        history.append((n, islands, n + s @ sizes))
    n_all, islands_all, mass = np.array(history).T
    return theta, n_all, islands_all, mass, sizes


def cubic_law(theta, R):
    return R * S1 * theta**3 / 3


def cube_root_law(theta, R):
    return (3 * S1 * theta / (SX**2 * R)) ** (1 / 3)


# Reference: scaled variables x = theta sqrt(R), u = n sqrt(R), v = N sqrt(R),
# and the accumulated integral of (1 - SX u v)^2.
def scaled_rhs(x, y):
    u, v, _ = y
    return [1 - 2 * S1 * u * u - SX * u * v, S1 * u * u, (1 - SX * u * v)**2]


def scaled_jac(x, y):
    u, v, _ = y
    w = 1 - SX * u * v
    return np.array([[-4 * S1 * u - SX * v, -SX * u, 0],
                     [2 * S1 * u, 0, 0],
                     [-2 * w * SX * v, -2 * w * SX * u, 0]])


x_marks = [1e-2, 1e-1, 1e0, 1e1, 1e2, 1e3, 1e6]
reference = []
state, x_old = np.zeros(3), 0.0
for x_new in x_marks:
    run = solve_ivp(scaled_rhs, (x_old, x_new), state, method="Radau",
                    jac=scaled_jac, rtol=1e-10, atol=[1e-15, 1e-18, 1e-13])
    assert run.success
    state, x_old = run.y[:, -1], x_new
    reference.append(state)
reference = np.array(reference)

# Exact integral identity behind the cube-root law.
identity_error = 0.0
for x, (u, v, integral) in zip(x_marks[2:], reference[2:]):
    left = SX**2 * v**3 / (3 * S1)
    right = x - 4 * v - 2 * u + integral
    identity_error = max(identity_error, abs(left / right - 1))
assert identity_error < 1e-6

# Leading corrections to both laws.
x, v = x_marks[0], reference[0, 1]
early_coefficient = (1 - v / (S1 * x**3 / 3)) / (S1 * x**2)
x, v = x_marks[-1], reference[-1, 1]
late_coefficient = (1 - SX**2 * v**3 / (3 * S1 * x)) * x / v
assert abs(early_coefficient - 0.8) < 0.01
assert abs(late_coefficient - 4) < 0.05

# Accuracy and order of the implicit method against the reference.
island_reference = reference[:6, 1] / np.sqrt(R_MAIN)
adatom_reference = reference[:6, 0] / np.sqrt(R_MAIN)
runs, errors = {}, {}
for m in (4, 25, 50, 100):
    runs[m] = integrate(R_MAIN, m)
    at_decades = 1 + m * np.arange(2, DECADES + 1)
    errors[m] = np.max(np.abs(runs[m][2][at_decades] / island_reference - 1))
order = np.log2(errors[50] / errors[100])
assert 1.8 < order < 2.2
assert errors[100] < 1e-3
theta, n, N, mass, sizes = runs[100]
marks = 1 + 100 * np.arange(2, DECADES + 1)
adatom_error = np.max(np.abs(n[marks] / adatom_reference - 1))
assert adatom_error < 1e-3

# Mass conservation from the size-resolved populations, fine and coarse.
mass_error = np.max(np.abs(mass[1:] / theta[1:] - 1))
coarse_theta, coarse_mass = runs[4][0], runs[4][3]
coarse_mass_error = np.max(np.abs(coarse_mass[1:] / coarse_theta[1:] - 1))
assert mass_error < 1e-11 and coarse_mass_error < 1e-11
assert errors[4] > 1e-3
assert abs(sizes.sum() / N[-1] - 1) < 1e-10
s = np.arange(2, len(sizes) + 2)
mean_size = (s @ sizes) / sizes.sum()

# Negative control: removing one adatom per dimer creates excess mass N.
wrong = integrate(R_MAIN, 100, loss=1.0)
wrong_excess = wrong[3][-1] - wrong[0][-1]
assert abs(wrong_excess / wrong[2][-1] - 1) < 1e-8

# Growth exponents and density scaling.
k = marks[0]
early_exponent = np.log(N[k + 1] / N[k - 1]) / np.log(theta[k + 1] / theta[k - 1])
late_exponent = np.log(N[-1] / N[-2]) / np.log(theta[-1] / theta[-2])
assert abs(early_exponent - 3) < 0.005
assert abs(late_exponent - 1 / 3) < 0.01
R_HIGH = 1.0e10
N_high = integrate(R_HIGH, 100, max_size=2)[2][-1]
R_exponent = np.log(N_high / N[-1]) / np.log(R_HIGH / R_MAIN)
assert abs(R_exponent + 1 / 3) < 0.01

# Crossing of the two asymptotes, by root finding and by formula.
theta_cross = np.sqrt(3) * (S1 * SX) ** -0.25 / np.sqrt(R_MAIN)
root = brentq(lambda q: np.log(cubic_law(np.exp(q), R_MAIN)
                               / cube_root_law(np.exp(q), R_MAIN)),
              np.log(1e-7), np.log(1e-1))
assert abs(np.exp(root) / theta_cross - 1) < 1e-8

# Stiffness at the final coverage.
jacobian = np.array([[-4 * R_MAIN * S1 * n[-1] - R_MAIN * SX * N[-1],
                      -R_MAIN * SX * n[-1]],
                     [2 * R_MAIN * S1 * n[-1], 0.0]])
slow, fast = np.sort(np.abs(np.linalg.eigvals(jacobian)))
assert abs(slow * 1.5 * theta[-1] - 1) < 0.05
assert abs(fast / (R_MAIN * SX * N[-1]) - 1) < 0.05


def explicit_growth(h_times_rate, steps=10):
    """Growth of a small adatom perturbation under explicit Euler steps."""
    h = h_times_rate / fast
    ends = []
    for factor in (1.0, 1.001):
        a, b = n[-1] * factor, N[-1]
        for _ in range(steps):
            birth = R_MAIN * S1 * a * a
            a, b = a + h * (1 - 2 * birth - R_MAIN * SX * a * b), b + h * birth
        ends.append(a)
    return abs(ends[1] - ends[0]) / (0.001 * n[-1])


growth_below, growth_above = explicit_growth(1.8), explicit_growth(2.2)
assert growth_below < 0.5 and growth_above > 2

# Damping of the same perturbation by one large implicit step.
h_last = theta[-1] - theta[-2]
plain = implicit_step(n[-1], N[-1], sizes, h_last, R_MAIN)[0]
kicked = implicit_step(1.001 * n[-1], N[-1], sizes, h_last, R_MAIN)[0]
damping = (kicked - plain) / (0.001 * n[-1])
z = -fast * h_last
damping_formula = (1 + (1 - 2 * GAMMA) * z) / (1 - GAMMA * z) ** 2
assert abs(damping / damping_formula - 1) < 0.05

peak = np.argmax(n)
print(f"R = D/F: {R_MAIN:.1e} (dimensionless)")
print(f"capture numbers S1, SX: {S1:.0f}, {SX:.0f} (dimensionless)")
print(f"first coverage, final coverage: {theta[1]:.1e}, {theta[-1]:.2f} ML")
print(f"steps per decade: 100; total steps: {len(theta) - 1}")
print(f"method parameter gamma: {GAMMA:.6f}")
print("coverage (ML) | n (per site) | N (per site) | N/cubic | N/cube-root")
for k in marks:
    print(f"{theta[k]:.0e} | {n[k]:.4e} | {N[k]:.4e} | "
          f"{N[k] / cubic_law(theta[k], R_MAIN):.4e} | "
          f"{N[k] / cube_root_law(theta[k], R_MAIN):.4e}")
print(f"cube-root law at final coverage: "
      f"{cube_root_law(theta[-1], R_MAIN):.4e} per site")
print(f"largest adatom density on grid: {n[peak]:.3e} per site")
print(f"coverage at that maximum: {theta[peak]:.2e} ML")
print(f"crossing of the two laws: {theta_cross:.3e} ML")
print(f"mean island size at final coverage: {mean_size:.2f} atoms")
print(f"early exponent of N in coverage, at 1e-6 ML: {early_exponent:.4f}")
print(f"late exponent of N in coverage, at 0.1 ML: {late_exponent:.4f}")
print(f"N at 0.1 ML for R = {R_HIGH:.0e}: {N_high:.4e} per site")
print(f"exponent of N in R at 0.1 ML: {R_exponent:.4f}")
print(f"early correction coefficient (theory 4/5): {early_coefficient:.4f}")
print(f"late correction coefficient (theory 4): {late_coefficient:.4f}")
print(f"scaled integral of w^2 at x = 1e3, 1e6: "
      f"{reference[5, 2]:.4f}, {reference[6, 2]:.4f}")
print(f"largest relative error of integral identity: {identity_error:.1e}")
for m in (4, 25, 50, 100):
    print(f"largest relative error of N at tabulated coverages, {m} steps/decade: {errors[m]:.2e}")
print(f"observed order of convergence: {order:.3f}")
print(f"largest relative error of n at tabulated coverages, 100 steps/decade: {adatom_error:.2e}")
print(f"relative mass error, 100 steps/decade: {mass_error:.1e}")
print(f"relative mass error, 4 steps/decade: {coarse_mass_error:.1e}")
print(f"excess mass with wrong dimer loss: {wrong_excess:.4e} ML")
print(f"island density in that wrong run: {wrong[2][-1]:.4e} per site")
print(f"fast rate at final coverage: {fast:.4e} per ML")
print(f"slow rate at final coverage: {slow:.4f} per ML")
print(f"stiffness ratio: {fast / slow:.3e}")
print(f"explicit Euler step limit: {2 / fast:.3e} ML")
print(f"last implicit step: {h_last:.3e} ML")
print(f"last implicit step times fast rate: {-z:.1f}")
print(f"explicit growth in 10 steps, h*rate = 1.8: {growth_below:.4f}")
print(f"explicit growth in 10 steps, h*rate = 2.2: {growth_above:.4f}")
print(f"implicit damping factor, measured: {damping:.5f}")
print(f"implicit damping factor, formula: {damping_formula:.5f}")
print("PASS")
```

Output:

```
R = D/F: 1.0e+08 (dimensionless)
capture numbers S1, SX: 3, 7 (dimensionless)
first coverage, final coverage: 1.0e-08, 0.10 ML
steps per decade: 100; total steps: 701
method parameter gamma: 0.292893
coverage (ML) | n (per site) | N (per site) | N/cubic | N/cube-root
1e-06 | 9.9980e-07 | 9.9977e-11 | 9.9977e-01 | 8.1637e-06
1e-05 | 9.8034e-06 | 9.7646e-08 | 9.7646e-01 | 3.7009e-03
1e-04 | 3.1292e-05 | 2.4030e-05 | 2.4030e-01 | 4.2275e-01
1e-03 | 1.2319e-05 | 1.0592e-04 | 1.0592e-03 | 8.6492e-01
1e-02 | 5.4924e-06 | 2.5544e-04 | 2.5544e-06 | 9.6814e-01
1e-01 | 2.5218e-06 | 5.6434e-04 | 5.6434e-09 | 9.9278e-01
cube-root law at final coverage: 5.6844e-04 per site
largest adatom density on grid: 3.402e-05 per site
coverage at that maximum: 6.61e-05 ML
crossing of the two laws: 8.091e-05 ML
mean island size at final coverage: 177.20 atoms
early exponent of N in coverage, at 1e-6 ML: 2.9995
late exponent of N in coverage, at 0.1 ML: 0.3381
N at 0.1 ML for R = 1e+10: 1.2227e-04 per site
exponent of N in R at 0.1 ML: -0.3321
early correction coefficient (theory 4/5): 0.7998
late correction coefficient (theory 4): 3.9797
scaled integral of w^2 at x = 1e3, 1e6: 1.1198, 1.1588
largest relative error of integral identity: 4.6e-13
largest relative error of N at tabulated coverages, 4 steps/decade: 6.16e-03
largest relative error of N at tabulated coverages, 25 steps/decade: 1.71e-04
largest relative error of N at tabulated coverages, 50 steps/decade: 4.28e-05
largest relative error of N at tabulated coverages, 100 steps/decade: 1.07e-05
observed order of convergence: 1.993
largest relative error of n at tabulated coverages, 100 steps/decade: 1.84e-05
relative mass error, 100 steps/decade: 2.7e-15
relative mass error, 4 steps/decade: 2.9e-15
excess mass with wrong dimer loss: 5.6640e-04 ML
island density in that wrong run: 5.6640e-04 per site
fast rate at final coverage: 3.9805e+05 per ML
slow rate at final coverage: 6.7100 per ML
stiffness ratio: 5.932e+04
explicit Euler step limit: 5.024e-06 ML
last implicit step: 2.276e-03 ML
last implicit step times fast rate: 906.1
explicit growth in 10 steps, h*rate = 1.8: 0.1075
explicit growth in 10 steps, h*rate = 2.2: 6.2011
implicit damping factor, measured: -0.00525
implicit damping factor, formula: -0.00527
PASS
```
